**Permittivity and densification: a test with explicit dipole sums**

The program tests dk/d(ln n) = (k − 1)(k + 2)/3, where k is the relative permittivity and n is the number density of molecules with fixed polarizability α. It obtains k from equal, self-consistent point dipoles in a long needle cut from a simple cubic lattice, without using the Clausius-Mossotti relation. Assertions compare the local field, the permittivity, its first and second derivatives, and a 5 % density increase with the derived formulas. For α = 30 bohr³ and a lattice edge of 7 bohr, k is 2.7346, and both the formula and the finite difference give a slope of 2.7375. Further assertions cover a polarizability that varies with density and uniaxial compression, where the slopes along and across the compressed axis are 5.776 and 1.218 but their three-axis mean keeps the isotropic value within the set tolerance. A finite-volume solution for a spherical void confirms the field used for closing a few spherical pores that are far apart, which gives the lower slope 2.200. The model leaves out permanent dipoles, molecular overlap and local-field fluctuations in disordered materials.

## Check in Python

```python
# Result under test: for molecules of fixed polarizability alpha at number
# density n, the relative permittivity k obeys
#     dk/d(ln n) = (k - 1)(k + 2)/3
# when the surroundings of each molecule remain cubic. In a disordered
# material that is isotropic only on average, it is an approximation.
# Hartree atomic units with 4*pi*eps0 = 1: lengths in bohr, alpha in bohr^3.
# The reference permittivity comes from explicit sums over point dipoles in a
# long needle polarized along its axis. Such a needle has no depolarizing
# field, so the macroscopic field inside it equals the applied field.
import numpy as np
from scipy.integrate import quad
from scipy.linalg import solve_banded


def needle_sum(axial, side1, side2, half_length=4000, half_width=4):
    """Axial field at the central site per unit dipole on all other sites."""
    z = axial * np.arange(-half_length, half_length + 1)
    total = 0.0
    for i in range(-half_width, half_width + 1):
        for j in range(-half_width, half_width + 1):
            rho2 = (i * side1)**2 + (j * side2)**2
            zz = z[z != 0.0] if i == 0 and j == 0 else z
            r2 = zz**2 + rho2
            total += np.sum((3 * zz**2 - r2) / r2**2.5)
    return total


def lattice_k(polarizability, axial, side1, side2):
    """Permittivity along the needle axis from equal self-consistent dipoles."""
    field_sum = needle_sum(axial, side1, side2)
    dipole_per_field = polarizability / (1 - polarizability * field_sum)
    return 1 + 4 * np.pi * dipole_per_field / (axial * side1 * side2)


def slope_formula(k):
    return (k - 1) * (k + 2) / 3


def void_field(k_solid, outer=20.0, cells=20000):
    """Field in a spherical void of radius 1 per unit distant field.

    Finite-volume solution of the radial equation for a potential
    proportional to u(r)*cos(theta), with u(outer) = outer.
    """
    h = outer / cells
    r = (np.arange(cells) + 0.5) * h
    eps = np.where(r < 1.0, 1.0, k_solid)
    face = np.arange(cells + 1) * h
    conduct = np.zeros(cells + 1)
    conduct[1:-1] = face[1:-1]**2 / (0.5*h/eps[:-1] + 0.5*h/eps[1:])
    conduct[-1] = outer**2 * eps[-1] / (0.5 * h)
    bands = np.zeros((3, cells))
    bands[0, 1:] = conduct[1:-1]
    bands[1] = -conduct[:-1] - conduct[1:] - 2 * eps * h
    bands[2, :-1] = conduct[1:-1]
    rhs = np.zeros(cells)
    rhs[-1] = -conduct[-1] * outer
    u = solve_banded((1, 1), bands, rhs)
    middle = np.argmin(abs(r - 0.5))
    return u[middle] / r[middle]


alpha = 30.0
edge = 7.0
density = 1 / edge**3

# Local field: cavity surface charge, dipoles inside a sphere, needle sum
cavity = quad(lambda t: 2*np.pi*np.sin(t)*np.cos(t)**2, 0, np.pi)[0]
m = np.arange(-10, 11)
X, Y, Z = np.meshgrid(m, m, m, indexing="ij")
R2 = (X**2 + Y**2 + Z**2).astype(float)
inside = (R2 > 0) & (R2 <= 100)
sphere_sum = np.sum((3*Z[inside]**2 - R2[inside]) / R2[inside]**2.5)
needle = needle_sum(edge, edge, edge) / density
assert abs(cavity - 4*np.pi/3) < 1e-10
assert abs(sphere_sum) < 1e-10
assert abs(needle - cavity) < 1e-4    # finite needle length

# Clausius-Mossotti relation and local-field factor
x = 4 * np.pi * density * alpha / 3
k_cm = (1 + 2*x) / (1 - x)
k0 = lattice_k(alpha, edge, edge, edge)
local_factor = 1 / (1 - alpha * needle * density)
assert abs(k0 - k_cm) < 1e-4
assert abs(local_factor - (k_cm + 2)/3) < 1e-4

# First and second derivatives under isotropic densification
step = 1e-3


def k_isotropic(log_density_change, g=0.0):
    a = edge * np.exp(-log_density_change / 3)
    return lattice_k(alpha * np.exp(g * log_density_change), a, a, a)


k_plus, k_minus = k_isotropic(step), k_isotropic(-step)
slope_num = (k_plus - k_minus) / (2 * step)
curve_num = (k_plus - 2*k0 + k_minus) / step**2
slope = slope_formula(k_cm)
curve = (2*k_cm + 1) / 3 * slope
assert abs(slope_num - slope) < 3e-4
assert abs(curve_num - curve) < 2e-3

# Polarizability that changes with density
g = -0.3
slope_g_num = (k_isotropic(step, g) - k_isotropic(-step, g)) / (2*step)
slope_g = (1 + g) * slope
assert abs(slope_g_num - slope_g) < 3e-4

# Finite densification by 5 percent
ratio = 1.05
log_ratio = np.log(ratio)
k_linear = k_cm + slope * log_ratio
k_quadratic = k_linear + 0.5 * curve * log_ratio**2
k_closed = (1 + 2*ratio*x) / (1 - ratio*x)
k_full = k_isotropic(log_ratio)
assert abs(k_full - k_closed) < 1e-4
assert abs(k_full - k_quadratic) < 5e-4
assert abs(k_full - k_linear) > 10 * abs(k_full - k_quadratic)

# Uniaxial densification: only one lattice edge is shortened
short, long_ = edge * np.exp(-step), edge * np.exp(step)
slope_par = (lattice_k(alpha, short, edge, edge)
             - lattice_k(alpha, long_, edge, edge)) / (2*step)
slope_perp = (lattice_k(alpha, edge, edge, short)
              - lattice_k(alpha, edge, edge, long_)) / (2*step)
slope_mean = (slope_par + 2*slope_perp) / 3
assert slope_par > 1.05 * slope
assert slope_perp < 0.95 * slope
assert abs(slope_mean - slope) < 1e-3

# Closing of a few spherical pores, far apart, in a solid with the same
# permittivity
void_num = void_field(k_cm)
void_formula = 3*k_cm / (2*k_cm + 1)
slope_pore_num = (k_cm - 1) * void_num
slope_pore = (k_cm - 1) * void_formula
assert abs(void_num - void_formula) < 3e-3    # grid and outer boundary
assert slope_pore_num < 0.95 * slope

print("MODEL: simple cubic lattice of point dipoles")
print(f"polarizability alpha = {alpha:.1f} bohr^3")
print(f"lattice edge = {edge:.1f} bohr")
print(f"number density n = {density:.6f} bohr^-3")
print("LOCAL FIELD (per unit polarization, dimensionless)")
print(f"cavity surface charge, quadrature = {cavity:.5f}")
print(f"needle dipole sum = {needle:.5f}")
print(f"sphere dipole sum is below 1e-10: {abs(sphere_sum) < 1e-10}")
print("PERMITTIVITY (dimensionless)")
print(f"x = 4 pi n alpha/3 = {x:.5f}")
print(f"k, Clausius-Mossotti = {k_cm:.4f}")
print(f"k, dipole lattice = {k0:.4f}")
print(f"local-field factor (k+2)/3 = {(k_cm + 2)/3:.4f}")
print(f"local-field factor, dipole lattice = {local_factor:.4f}")
print("SLOPE dk/d(ln n) (dimensionless)")
print(f"formula (k-1)(k+2)/3 = {slope:.4f}")
print(f"dipole lattice, finite difference = {slope_num:.4f}")
print(f"without local-field correction at the same k, k-1 = {k_cm - 1:.4f}")
print(f"relative slope d(ln k)/d(ln n) = {slope/k_cm:.4f}")
print(f"second derivative, formula = {curve:.3f}")
print(f"second derivative, dipole lattice = {curve_num:.3f}")
print("DENSITY INCREASE")
print(f"density ratio = {ratio:.2f}, its logarithm = {log_ratio:.5f}")
print(f"k, linear estimate = {k_linear:.4f}")
print(f"k, quadratic estimate = {k_quadratic:.4f}")
print(f"k, closed formula = {k_closed:.4f}")
print(f"k, dipole lattice = {k_full:.4f}")
print(f"increase of k, dipole lattice = {k_full - k0:.4f}")
print("CHANGING POLARIZABILITY")
print(f"g = d(ln alpha)/d(ln n) = {g:.1f}")
print(f"slope, formula = {slope_g:.4f}; lattice = {slope_g_num:.4f}")
print("UNIAXIAL DENSIFICATION, dipole lattice")
print(f"slope along compressed axis = {slope_par:.4f}")
print(f"slope across compressed axis = {slope_perp:.4f}")
print(f"mean of the three slopes = {slope_mean:.4f}")
print("CLOSING A FEW SPHERICAL PORES, solid with the same k")
print(f"void field / distant field, formula = {void_formula:.3f}")
print(f"void field / distant field, numerical = {void_num:.3f}")
print(f"slope, formula 3k(k-1)/(2k+1) = {slope_pore:.3f}")
print(f"slope, numerical void field = {slope_pore_num:.3f}")
print("TABLE: k, slope with local field, slope without")
for k in (1.5, 2.0, 2.5, 3.0, 4.0):
    print(f"{k:.1f}  {slope_formula(k):.3f}  {k - 1:.3f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
MODEL: simple cubic lattice of point dipoles
polarizability alpha = 30.0 bohr^3
lattice edge = 7.0 bohr
number density n = 0.002915 bohr^-3
LOCAL FIELD (per unit polarization, dimensionless)
cavity surface charge, quadrature = 4.18879
needle dipole sum = 4.18878
sphere dipole sum is below 1e-10: True
PERMITTIVITY (dimensionless)
x = 4 pi n alpha/3 = 0.36637
k, Clausius-Mossotti = 2.7346
k, dipole lattice = 2.7346
local-field factor (k+2)/3 = 1.5782
local-field factor, dipole lattice = 1.5782
SLOPE dk/d(ln n) (dimensionless)
formula (k-1)(k+2)/3 = 2.7375
dipole lattice, finite difference = 2.7375
without local-field correction at the same k, k-1 = 1.7346
relative slope d(ln k)/d(ln n) = 1.0011
second derivative, formula = 5.903
second derivative, dipole lattice = 5.903
DENSITY INCREASE
density ratio = 1.05, its logarithm = 0.04879
k, linear estimate = 2.8682
k, quadratic estimate = 2.8752
k, closed formula = 2.8756
k, dipole lattice = 2.8755
increase of k, dipole lattice = 0.1410
CHANGING POLARIZABILITY
g = d(ln alpha)/d(ln n) = -0.3
slope, formula = 1.9163; lattice = 1.9163
UNIAXIAL DENSIFICATION, dipole lattice
slope along compressed axis = 5.7761
slope across compressed axis = 1.2183
mean of the three slopes = 2.7376
CLOSING A FEW SPHERICAL PORES, solid with the same k
void field / distant field, formula = 1.268
void field / distant field, numerical = 1.268
slope, formula 3k(k-1)/(2k+1) = 2.200
slope, numerical void field = 2.200
TABLE: k, slope with local field, slope without
1.5  0.583  0.500
2.0  1.333  1.000
2.5  2.250  1.500
3.0  3.333  2.000
4.0  6.000  3.000
ALL CHECKS PASSED
```
